# Electron localisation function of Xe, Rn and Og with spin–orbit splitting, part 2

What smooths the outer shells of Og, and is the smooth region a uniform electron gas? For closed-shell Xe, Rn and Og (\(Z=54,86,118\)), in Hartree atomic units (\(c=137.036\)), the occupied Kohn–Sham spinors \(\psi_i\), with density \(\rho\), define
\[
\mathrm{ELF}=\frac{1}{1+\chi^2},\quad \chi=\frac{D}{D_0},\quad D=\tau-\tau_W,\quad \tau=\tfrac12\sum_i|\nabla\psi_i|^2,\quad \tau_W=\frac{|\nabla\rho|^2}{8\rho},
\]
with \(D_0=C_F\rho^{5/3}\), \(C_F=2.8712\). The contrast \(C\) is ELF at its last maximum minus its value at the preceding minimum.

The model is the local density approximation with a Gaussian nucleus (mass number \(A\)). Its levels are nonrelativistic (NR), spin-free scalar-relativistic (SF) and Dirac. A factor \(\lambda\) multiplies the spin–orbit term: 0 is SF, 1 is Dirac. At small \(\lambda\) and fixed potential \(V\), the splitting is linear and the valence ELF change quadratic in \(\lambda\). To order \(1/c^2\) the spin–orbit operator is \((V'/2c^2r)\,\mathbf L\cdot\mathbf S\).

The large and small radial functions \(P,Q\) obey
\[
c\Big(P'+\frac{\kappa P}{r}\Big)+(V-2c^2)Q=\varepsilon Q,\qquad VP-c\Big(Q'-\frac{\kappa Q}{r}\Big)=\varepsilon P ,
\]
with \(\kappa=1\) for \(p_{1/2}\), \(-2\) for \(p_{3/2}\). With \(R_a=P/r\) or \(Q/r\), its angular degree \(l_a\), \(w_a=2|\kappa|\) and \(N=\sum w_aR_a^2\),
\[
D=\frac{1}{8\pi N}\sum_{a<b}w_aw_b\,(R_aR_b'-R_bR_a')^2+\frac{1}{8\pi r^2}\sum_aw_a\,l_a(l_a+1)R_a^2\ \ge0 ,
\]
the Wronskian and centrifugal terms.

A scaling estimate, with \(k=\sqrt{2|\varepsilon|}\), valence radius \(r\), p splitting \(\Delta\varepsilon\), \(kr\approx2\) assumed and the prefactor of \(\eta\) set to one, gave
\[
\eta\equiv\frac{\Delta\varepsilon}{|\varepsilon|}\approx\Big(\frac{Z}{c}\Big)^2=0.155,\ 0.394,\ 0.741
\]
and a gain in \(D/\rho\), relative to the unsplit p shell's \(1/r^2\), of
\[
x=\frac{(kr)^2\eta^2}{36}\approx\frac{\eta^2}{9}=0.0027,\ 0.017,\ 0.061 .
\]
From \(\delta\,\mathrm{ELF}=-2\,\mathrm{ELF}(1-\mathrm{ELF})\,\delta\ln\chi\), with ELF \(\approx\tfrac34\) at the maximum and \(\rho\) and the minimum held fixed, the estimated loss of contrast is \(\tfrac38x=0.0010,\ 0.0065,\ 0.023\).

The self-consistent valence extrema, with radii in bohr in brackets (good to about 0.01 bohr), are:

| | minimum | maximum | \(C\) |
|---|---|---|---|
| Xe NR | 0.240 (1.35) | 0.826 (2.41) | 0.586 |
| Xe SF | 0.267 (1.33) | 0.807 (2.38) | 0.540 |
| Xe Dirac | 0.268 (1.33) | 0.805 (2.38) | 0.537 |
| Rn NR | 0.277 (1.53) | 0.810 (2.68) | 0.533 |
| Rn SF | 0.358 (1.46) | 0.743 (2.60) | 0.385 |
| Rn Dirac | 0.368 (1.46) | 0.728 (2.58) | 0.360 |
| Og NR | 0.285 (1.77) | 0.807 (3.03) | 0.522 |
| Og SF | 0.454 (1.63) | 0.649 (2.91) | 0.194 |
| Og Dirac | 0.505 (1.69) | 0.550 (2.79) | 0.045 |

Without relativity the three atoms have similar contrast, 0.52 to 0.59. At the Dirac level it falls from 0.537 through 0.360 to 0.045. The spin–orbit loss \(C({\rm SF})-C({\rm Dirac})\), taken before rounding, is 0.0026, 0.0252 and 0.1489, for valence p splittings of 0.0466, 0.1331 and 0.3369 Eh (1.27, 3.62 and 9.17 eV), which are differences of Kohn–Sham eigenvalues and not ionisation energies. At the tabulated radii from 1.0 to 3.0 bohr the Dirac ELF of Og reads 0.504, 0.510, 0.515, 0.544, 0.547, where the NR curve reads 0.597, 0.412, 0.361, 0.711, 0.807. The next shell inward is flattened too: its contrast in Og is 0.350, 0.108 and 0.076 at the three levels.

The table corrects the idea that spin–orbit splitting alone does the smoothing. In Og the step from NR to SF removes \(0.522-0.194=0.328\), more than twice the 0.149 removed by the splitting. In relative terms the order reverses: scalar relativity leaves 37% of the NR contrast, and the splitting leaves 23% of what remains. Along the scalar step \(\langle r\rangle_{7s}\) shrinks from 2.354 to 1.799 bohr, close to the ELF minimum, while \(\langle r\rangle_{7p}\) moves from 2.796 to 2.665 bohr; that this separation of 7s from 7p causes the scalar loss is a conjecture, not tested here.

The spin–orbit step was traced. Replacing just the 7p orbitals of the SF atom by the Dirac \(7p_{1/2}\) and \(7p_{3/2}\) (\(\langle r\rangle=2.088\) and 2.969 bohr) lowers \(C\) from 0.194 to 0.057, which is \(0.137/0.149\approx0.9\) of the full loss. The mixed set is not orthonormal, so this fraction is a diagnostic and not a strict partition.

*Og at its Dirac valence maximum.* The values below belong to the sampled radius \(r=2.79038\) bohr, written 2.790 from here on; \(\rho\), \(\rho'\) and \(\tau\) change by almost 0.1% between this radius and 2.7900. Energy densities are in Eh bohr\(^{-3}\). The Dirac values \(\rho=2.73364\times10^{-2}\) bohr\(^{-3}\), \(\rho'=-4.76662\times10^{-2}\) bohr\(^{-4}\) and \(\tau=1.68310\times10^{-2}\) give
\[
\tau_W=\frac{2.27207\times10^{-3}}{0.218691}=1.03894\times10^{-2},\qquad D=(16.8310-10.3894)\times10^{-3}=6.4416\times10^{-3},
\]
\[
D_0=2.87123\times2.4807\times10^{-3}=7.1226\times10^{-3},\quad\chi=0.9044,\quad\mathrm{ELF}=\frac{1}{1.8179}=0.550 .
\]
At the same radius SF has \(\rho=2.95697\times10^{-2}\) bohr\(^{-3}\), \(D=6.0078\times10^{-3}\), \(D_0=8.1186\times10^{-3}\), \(\chi=0.7400\) and ELF \(=1/1.5476=0.646\).

Since \(\chi=(D/\rho)/(C_F\rho^{2/3})\), the change \(\delta\ln\chi=\ln(0.9044/0.7400)=0.201\) splits into \(\tfrac23\ln(2.95697/2.73364)=0.052\) from the lower density and \(\ln(0.2356/0.2032)=0.148\) from the larger \(D/\rho\). Dividing the printed parts of \(D\) by \(\rho\) gives, in Eh:

| \(D/\rho\) | SF | Dirac |
|---|---|---|
| centrifugal | 0.1344 | 0.1359 |
| \(7p_{1/2}\)–\(7p_{3/2}\) | 0 | 0.0179 |
| other Wronskians | 0.0688 | 0.0818 |

Of the rise of 0.0325 Eh, the new 7p–7p term supplies 55%, the other Wronskians 40% and the centrifugal term 5%.

*Not a uniform gas.* A uniform gas has \(\tau_W=0\) and \(D=\tau=D_0\). ELF \(=\tfrac12\) requires \(D=D_0\) and nothing about \(\tau_W\). At the valence maximum of Og \(\tau_W/\tau=0.617\), the largest part of \(D\) is the centrifugal term of the shells (\(0.1359/0.2356=58\%\)), and the density falls by a factor of about 9.6 between 1.69 and 2.79 bohr while ELF changes by 0.045. The flat curve shows that \(D/\rho\) follows \(C_F\rho^{2/3}\) across this range; the orbitals remain those of a bound, strongly inhomogeneous atom. The charge outside the valence minimum is 8.40, 8.96 and 8.24 electrons at the three levels in Og, against 8.26, 8.35 and 8.35 in Xe (the Og counts are uncertain by a few hundredths of an electron, since a shift of 0.004 bohr in the shallow Dirac minimum moves the count by about 0.04): it moves by 0.7 electron between levels in Og and by 0.1 in Xe, but at the Dirac level the shallow minimum of Og still leaves close to eight electrons outside it. The plateau also ends: ELF is 0.436 at 4 bohr and 0.234 at 5 bohr. At 5 bohr the Dirac value exceeds the SF value 0.212, the direction required asymptotically, since \(7p_{3/2}\) decays with \(k=\sqrt{2\times0.2096}=0.647\) bohr\(^{-1}\) against \(\sqrt{2\times0.2722}=0.738\) bohr\(^{-1}\), which raises \(D_0/\rho\) while \(D/\rho\to1/r^2\) at both levels. The asymptotic regime is not yet reached at 5 bohr: \(r^2D/\rho\) is still 1.125 (Dirac) and 1.036 (SF), and the NR curve, with \(k=\sqrt{2\times0.2740}=0.740\) bohr\(^{-1}\), lies above both at 0.290; the Dirac curve overtakes it only between 5 and 6 bohr.

**Comparison of estimate and solution**

The assumption \(kr\approx2\) holds: from the SF levels and maxima, \((kr)^2=2|\varepsilon|r^2=0.6166\times2.38^2=3.5\), \(0.5822\times2.60^2=3.9\) and \(0.5444\times2.91^2=4.6\). The computed \(\eta\) is the splitting over the SF binding, \(0.0466/0.3083\), \(0.1331/0.2911\) and \(0.3369/0.2722\).

| | Xe | Rn | Og |
|---|---|---|---|
| \(\eta\), estimate | 0.155 | 0.394 | 0.741 |
| \(\eta\), computed | 0.151 | 0.457 | 1.24 |
| \(x\), estimate | 0.0027 | 0.017 | 0.061 |
| p–p share of \(D\) | 0.0024 | 0.0186 | 0.0761 |
| loss, estimate | 0.0010 | 0.0065 | 0.023 |
| loss, computed | 0.0026 | 0.0252 | 0.1489 |

The prefactor of \(\eta\) was set to one without derivation, so the agreement in Xe is fortuitous and tests nothing. The test of the \(Z^2\) law is the trend: the ratio of the computed \(\eta\) to \((Z/c)^2\) is 0.97, 1.16 and 1.67, so the splitting grows faster than \(Z^2\). The order-\(1/c^2\) operator is not adequate near a heavy nucleus. For a point nucleus the \(1/r\) terms of the radial equations, with \(P=pr^\gamma\) and \(Q=qr^\gamma\), read \((\gamma+\kappa)p=(Z/c)q\) and \((\gamma-\kappa)q=-(Z/c)p\); their product gives \(\gamma^2=\kappa^2-(Z/c)^2\). For \(p_{1/2}\), \(\gamma=0.92,\ 0.78,\ 0.51\), so outside the nuclear charge \(P\) vanishes toward the origin with a much lower power than the nonrelativistic \(P\sim r^2\), and the spinor has a far larger amplitude close to the nucleus, where the spin–orbit coupling is strongest. This has the right direction and grows with \(Z\), but a change specific to \(p_{1/2}\) can be only part of the excess. The order-\(1/c^2\) operator evaluated with NR orbitals gives ratios 0.88, 0.86 and 0.81; the splitting linear in \(\lambda\) at the SF level, where both \(j\) share one radial function, already gives 0.94, 1.04 and 1.21; the rest of the rise to 0.97, 1.16 and 1.67 comes from beyond first order in \(\lambda\).

The estimate of \(x\) lies within about 20% of the computed share in all three atoms, but in Og this is a cancellation. With the computed \(\eta\) and \(kr\) the formula gives \(4.6\times1.24^2/36\approx0.20\), well above 0.076. Much of the excess comes from taking \(1/r^2\) as the whole of \(D/\rho\): at the Dirac maximum \(D/\rho=0.2356\) Eh, which is 1.83 times \(1/r^2=0.1285\) Eh. The formula also treats the 7p shell as the whole density, with fixed fractions \(\tfrac13,\tfrac23\) and a difference of decay constants taken from the asymptotic region; the separate effects of these simplifications are not resolved here.

The estimated loss is too small by factors 2.6, 3.9 and 6.5 relative to the computed one, and the worked example shows what it omits in Og. The maximum falls by \(0.649-0.550=0.099\), but the minimum, held fixed in the estimate, rises by \(0.505-0.454=0.051\), a third of the loss. At 2.790 bohr the 7p–7p term gives about \(0.55\times0.148=0.08\) of \(\delta\ln\chi=0.201\); the other Wronskians and the lower density give most of the rest. The sensitivity \(2\,\mathrm{ELF}(1-\mathrm{ELF})\) is 0.46 at the SF maximum of Og, not 0.375, because scalar relativity has already moved ELF toward \(\tfrac12\), where this factor is largest.

The omitted terms are also of second order in \(\lambda\), apart from a linear term that the small components can feed into the self-consistent potential (of order \(10^{-4}\lambda\) against \(0.14\lambda^2\) in the loss of Og), so they alter the coefficient and not, in practice, the power. Dividing the computed loss by the computed \(\eta^2=0.0228,\ 0.209,\ 1.53\) gives 0.11, 0.12 and 0.10. The quadratic law was derived and tested for small \(\lambda\) at fixed potential; three similar values from three different atoms neither establish a common coefficient nor extend the law in \(\eta\) to \(\eta>1\). In Og the loss is already 0.149 out of \(C({\rm SF})=0.194\), and a last maximum above its preceding minimum requires it to stay below that value.

## Numbers as computed

```
c = 137.035999 a.u., CF = 2.871234, 1 Eh = 27.2114 eV
test Sommerfeld Z=54: max relative error 7.9e-10
test 3D integrals, Z=54 2p: SF -372.97896, p1/2 -383.65823, p3/2 -367.98764 Eh
test Ne LDA: splines -128.23348, Gaussians -128.23347 Eh, max ELF diff 1.3e-04
Xe: Z=54 A=132 rms=4.827 fm; eps (Eh), <r> (bohr) of 5s 5p1/2 5p3/2
 NR: E=-7228.75 eps -0.6721 -0.3098 -0.3098 <r> 1.936 2.327 2.327
  ELF min 0.240 at 1.35, max 0.826 at 2.41 bohr, C=0.586, N_out=8.26; next max 0.777 at 0.76, C2=0.588
 SF: E=-7442.58 eps -0.7334 -0.3083 -0.3083 <r> 1.855 2.309 2.309
  ELF min 0.267 at 1.33, max 0.807 at 2.38 bohr, C=0.540, N_out=8.35; next max 0.768 at 0.75, C2=0.575
 Dirac: E=-7444.08 eps -0.7334 -0.3405 -0.2938 <r> 1.856 2.228 2.351
  ELF min 0.268 at 1.33, max 0.805 at 2.38 bohr, C=0.537, N_out=8.35; next max 0.767 at 0.75, C2=0.573
 p splitting 0.0466 Eh = 1.27 eV; C(SF)-C(Dirac)=0.0026
 C with only 5p split 0.5375; p1/2-p3/2 share of D at max 0.0024
Rn: Z=86 A=222 rms=5.632 fm; eps (Eh), <r> (bohr) of 6s 6p1/2 6p3/2
 NR: E=-21860.43 eps -0.6265 -0.2932 -0.2932 <r> 2.101 2.528 2.528
  ELF min 0.277 at 1.53, max 0.810 at 2.68 bohr, C=0.533, N_out=8.38; next max 0.718 at 0.94, C2=0.448
 SF: E=-23563.28 eps -0.8079 -0.2911 -0.2911 <r> 1.862 2.469 2.469
  ELF min 0.358 at 1.46, max 0.743 at 2.60 bohr, C=0.385, N_out=8.73; next max 0.662 at 0.90, C2=0.345
 Dirac: E=-23599.97 eps -0.8074 -0.3887 -0.2557 <r> 1.864 2.228 2.594
  ELF min 0.368 at 1.46, max 0.728 at 2.58 bohr, C=0.360, N_out=8.72; next max 0.655 at 0.90, C2=0.333
 p splitting 0.1331 Eh = 3.62 eV; C(SF)-C(Dirac)=0.0252
 C with only 6p split 0.3629; p1/2-p3/2 share of D at max 0.0186
Og: Z=118 A=294 rms=6.129 fm; eps (Eh), <r> (bohr) of 7s 7p1/2 7p3/2
 NR: E=-46312.57 eps -0.5539 -0.2740 -0.2740 <r> 2.354 2.796 2.796
  ELF min 0.285 at 1.77, max 0.807 at 3.03 bohr, C=0.522, N_out=8.40; next max 0.678 at 1.14, C2=0.350
 SF: E=-54353.95 eps -1.0075 -0.2722 -0.2722 <r> 1.799 2.665 2.665
  ELF min 0.454 at 1.63, max 0.649 at 2.91 bohr, C=0.194, N_out=8.96; next max 0.550 at 1.08, C2=0.108
 Dirac: E=-54819.49 eps -1.0001 -0.5465 -0.2096 <r> 1.808 2.088 2.969
  ELF min 0.505 at 1.69, max 0.550 at 2.79 bohr, C=0.045, N_out=8.24; next max 0.528 at 1.19, C2=0.076
 p splitting 0.3369 Eh = 9.17 eV; C(SF)-C(Dirac)=0.1489
 C with only 7p split 0.0571; p1/2-p3/2 share of D at max 0.0761
test shooting Og 7p kappa=1: -0.546473 vs basis -0.546473 Eh
test shooting Og 7p kappa=-2: -0.209559 vs basis -0.209559 Eh
test 3D spinors Og r=0.02 bohr: ELF 0.570830 vs radial 0.570830
test 3D spinors Og r=0.6 bohr: ELF 0.563024 vs radial 0.563024
test 3D spinors Og r=2.3 bohr: ELF 0.533965 vs radial 0.533965
test lam 0.05 -> 0.1: 7p splitting ratio 2.023, rms ELF change ratio 3.973
test Og: max ELF change, no small comp. (r>1) 4.8e-05; coarser mesh 2.3e-05
Og at r = 2.790 bohr (rho bohr^-3, rho' bohr^-4, tau, D in Eh bohr^-3)
 SF: rho=2.95697e-02 rho'=-5.15476e-02 tau=1.72404e-02 tauW=1.12326e-02
  D=6.00781e-03 D0=8.11856e-03 chi=0.7400 ELF=0.6462 tauW/tau=0.652
  D parts: centrifugal 3.9728e-03, 7p-7p 0.0000e+00, rest 2.0350e-03
 Dirac: rho=2.73364e-02 rho'=-4.76662e-02 tau=1.68310e-02 tauW=1.03894e-02
  D=6.44160e-03 D0=7.12260e-03 chi=0.9044 ELF=0.5501 tauW/tau=0.617
  D parts: centrifugal 3.7152e-03, 7p-7p 4.8992e-04, rest 2.2364e-03
Og Dirac density ratio, last ELF min / last ELF max: 9.57
Og ELF at r (bohr) = 1.0 1.5 2.0 2.5 3.0 4.0 5.0
 NR: 0.597 0.412 0.361 0.711 0.807 0.644 0.290
 SF: 0.539 0.463 0.510 0.619 0.647 0.489 0.212
 Dirac: 0.504 0.510 0.515 0.544 0.547 0.436 0.234
```
